# Why DMET is not variational: a six-site Hubbard ring: test program

```python
"""One-site DMET on the half-filled 6-site Hubbard ring (Hartree atomic units).
DMET is built numerically from its definition (bath, core, projected integrals,
fitted chemical potential, cluster states in the full FCI space, democratic RDMs)
and tested against closed forms and FCI: energies, weak/strong coupling limits,
1-RDM spectrum, broken 2-RDM contraction and broken P-positivity."""
import numpy as np
from itertools import combinations
from fractions import Fraction as Fr
from scipy.optimize import brentq

L, NS, t = 6, 3, 0.1
h = np.zeros((L, L))
for i in range(L):
    h[i, (i + 1) % L] = h[(i + 1) % L, i] = -t
orb = np.linalg.eigh(h)[1]
D = orb[:, :NS] @ orb[:, :NS].T
Q = np.eye(L) - D

# FCI machinery: one-spin strings and E[p,r] = c+_p c_r
S3, S2 = list(combinations(range(L), 3)), list(combinations(range(L), 2))
ann = np.zeros((L, len(S2), len(S3)))
for I, occ in enumerate(S3):
    for pos, p in enumerate(occ):
        ann[p, S2.index(occ[:pos] + occ[pos + 1:]), I] = (-1) ** pos
E = np.einsum('pKI,rKJ->prIJ', ann, ann)
T1, Id = np.einsum('pr,prIJ->IJ', h, E), np.eye(len(S3))
Kin = np.kron(T1, Id) + np.kron(Id, T1)
Dbl = sum(np.kron(E[p, p], E[p, p]) for p in range(L))
def e_fci(U): return np.linalg.eigvalsh(Kin + U * Dbl)[0] / L

def cluster(x, U, ib):
    env = [j for j in range(L) if j != x]
    w, vec = np.linalg.eigh(D[np.ix_(env, env)])
    B, core = np.zeros((L, 2)), np.zeros((L, NS - 1))
    B[x, 0] = 1.0
    B[env, 1] = vec[:, (w > 1e-8) & (w < 1 - 1e-8)][:, 0]
    B[:, 1] *= np.sign(B[:, 1] @ D[:, x])
    core[env, :] = vec[:, w > 1 - 1e-8]
    h0 = B.T @ h @ B
    vc = B.T @ np.diag(U * (core ** 2).sum(1)) @ B * (1.0 if ib else 0.0)
    if ib:
        eri = U * np.einsum('jp,jq,jr,js->pqrs', B, B, B, B).reshape(4, 4)
    else:
        eri = np.diag([U, 0.0, 0.0, 0.0])
    def solve(mu):
        h1 = h0 + vc - np.diag([mu, 0.0])
        H = np.kron(h1, np.eye(2)) + np.kron(np.eye(2), h1) + eri
        return np.linalg.eigh(H)[1][:, 0].reshape(2, 2)
    def excess(mu):
        f = solve(mu)
        return (f @ f.T + f.T @ f)[0, 0] - 1.0
    m = 2 * abs(U) + 10 * t
    mu = brentq(excess, -m, 1.1 * m, xtol=1e-14)
    phi = solve(mu)
    g = phi @ phi.T + phi.T @ phi
    e = (h0 + 0.5 * vc)[0] @ g[:, 0] + U * phi[0, 0] ** 2   # democratic share
    dets = np.array([[np.linalg.det(np.column_stack([B[:, a], core])[list(o)])
                      for o in S3] for a in range(2)])
    return dict(e=e, mu=mu, B=B, h0=h0, vc=vc, eri=eri, phi=phi, g=g / 2,
                C=dets.T @ phi @ dets)

def stitched(U):
    """Democratic gamma (one spin) and P[p,q,r,s] from the six IB cluster states."""
    gam, P = np.zeros((L, L)), np.zeros((L,) * 4)
    for x in range(L):
        C = cluster(x, U, True)['C']
        M = C.T @ E @ C
        u = np.eye(L)[x]
        gam += 0.5 * (u[:, None] + u[None, :]) * np.einsum('prJJ->pr', M)
        W = 0.25 * (u[:, None, None, None] + u[None, :, None, None]
                    + u[None, None, :, None] + u[None, None, None, :])
        P += W * np.einsum('prJL,qsJL->pqrs', M, E)
    return gam, P

V, A_IB, A_NIB = 4 * t / 3, 19 / 27, 0.5
def closed(U, a):
    R = np.sqrt((a * U) ** 2 / 4 + 4 * V * V)
    d = (1 - a * U / (2 * R)) / 4
    return -2 * V * V / R + U * d, R, d, 0.5 * np.arctan(a * U / (4 * V))

pw = lambda k: np.exp(2j * np.pi * k * np.arange(L) / L) / np.sqrt(L)
pair = lambda a, b: np.kron(pw(a), pw(b))
Y = np.column_stack([pair(2, 2),
                     (pair(4, 0) + pair(3, 1) + pair(0, 4) + pair(1, 3)) / 2])
def block(P): return Y.conj().T @ P.reshape(36, 36) @ Y
def lam_min(P): return np.linalg.eigvalsh(P.reshape(36, 36))[0]

# ---------- worked example ----------
U = 0.4
ib, nib = cluster(0, U, True), cluster(0, U, False)
e_ib, R, d, th = closed(U, A_IB)
e_nib, Rn, dn, thn = closed(U, A_NIB)
c, s = np.cos(th), np.sin(th)
assert np.allclose(D[0], [1/2, 1/3, 0, -1/6, 0, 1/3], atol=1e-12)
assert np.allclose(ib['B'][:, 1], [0, 2/3, 0, -1/3, 0, 2/3], atol=1e-12)
assert np.allclose(ib['h0'], [[0, -V], [-V, 0]], atol=1e-12)
assert abs(ib['eri'][3, 3] - 11 * U / 27) < 1e-12
assert abs(ib['vc'][1, 1] - (U - 11 * U / 27) / 2) < 1e-12
assert abs(ib['mu']) < 1e-10 and abs(nib['mu'] - U / 2) < 1e-10
assert abs(ib['e'] - e_ib) < 1e-11 and abs(nib['e'] - e_nib) < 1e-11
assert abs(ib['g'][0, 1] - V / R) < 1e-10 and abs(ib['phi'][0, 0] ** 2 - d) < 1e-10
wF, vF = np.linalg.eigh(Kin + U * Dbl)
E0, d0 = wF[0], vF[:, 0] @ Dbl @ vF[:, 0] / L
gam, P = stitched(U)
E_rdm = 2 * np.sum(h * gam) + U * np.einsum('pppp->', P)
assert abs(E_rdm - L * e_ib) < 1e-10 and E_rdm < E0 < L * e_nib
Cv = ib['C'].ravel()
E_cl, E_hf = Cv @ (Kin + U * Dbl) @ Cv, -8 * t + 1.5 * U
assert abs(Cv @ Cv - 1) < 1e-12
assert abs(E_cl - (E_hf + 2 * V - R)) < 1e-11 and E_cl > E0
assert np.allclose(gam, D + s * s * (Q - D), atol=1e-10)
occ = np.linalg.eigvalsh(gam)
assert np.allclose(occ, [s * s] * 3 + [c * c] * 3, atol=1e-10)
trP = np.einsum('pqpq->', P)
defect = np.einsum('pqrq->pr', P) - NS * gam
assert abs(trP - 9) < 1e-10 and np.allclose(defect, s * s * (D - Q), atol=1e-10)
blk = np.array([[s*s/3, -s*(c-s)/6], [-s*(c-s)/6, s*s/6]])
assert np.allclose(block(P), blk, atol=1e-10)
lam_blk, lam = np.linalg.eigvalsh(blk)[0], lam_min(P)
assert lam <= lam_blk + 1e-12 and lam_blk < 0
print(f"inputs: L = {L}, N = {2*NS}, t = {t} Ha, U = {U} Ha, U/t = {U/t:.1f}")
print("D row 0 (per spin):", np.round(D[0], 6) + 0.0)
print("bath coefficients:", np.round(ib['B'][:, 1], 6) + 0.0)
print(f"V = {V:.6f} Ha, U_b = {ib['eri'][3,3]:.6f} Ha, eps_b = {ib['vc'][1,1]:.6f} Ha")
print(f"mu IB = {abs(ib['mu']):.6f} Ha, mu NIB = {nib['mu']:.6f} Ha")
print(f"IB: alpha = {A_IB:.6f}, Ubar = {A_IB*U:.6f} Ha, R = {R:.6f} Ha")
print(f"IB: theta = {th:.6f} rad, c = {c:.6f}, s = {s:.6f}, tan = {s/c:.6f}")
print(f"IB: gamma_fb = {V/R:.6f}, d = {d:.6f}")
print(f"IB per site: kinetic = {-2*V*V/R:.6f}, Ud = {U*d:.6f}, e = {e_ib:.6f} Ha")
print(f"NIB: Ubar = {A_NIB*U:.6f} Ha, R = {Rn:.6f} Ha, d = {dn:.6f}")
print(f"NIB per site: kinetic = {-2*V*V/Rn:.6f}, Ud = {U*dn:.6f}, e = {e_nib:.6f} Ha")
print(f"FCI per site: kinetic = {E0/L-U*d0:.6f}, Ud = {U*d0:.6f}, e = {E0/L:.6f} Ha")
print(f"FCI d = {d0:.6f}")
print(f"totals: FCI = {E0:.6f}, IB = {E_rdm:.6f}, NIB = {L*e_nib:.6f} Ha")
print(f"IB - FCI = {E_rdm-E0:.6f} Ha, NIB - FCI = {L*e_nib-E0:.6f} Ha")
print(f"E_HF = {E_hf:.6f} Ha, <Psi_x|H|Psi_x> = {E_cl:.6f} Ha")
print(f"1-RDM eigenvalues: {occ[0]:.6f} (x3), {occ[-1]:.6f} (x3)")
print(f"Tr P = {trP:.6f}, contraction defect (0,1) = {defect[0,1]:.6f}")
print(f"2x2 block: {blk[0,0]:.6f}, {blk[0,1]:.6f}, {blk[1,1]:.6f}")
print(f"block det = {np.linalg.det(blk):.4e}, lowest block eigenvalue = {lam_blk:.6f}")
print(f"lowest eigenvalue of full P = {lam:.6f}")

# ---------- weak coupling: explicit sum and finite differences ----------
eps = {0: -2, 1: -1, 5: -1, 2: 1, 4: 1, 3: 2}
o_, v_ = (0, 1, 5), (2, 3, 4)
ph = sum(Fr(1, eps[a] + eps[b] - eps[i] - eps[j]) for i in o_ for j in o_
         for a in v_ for b in v_ if (a + b - i - j) % L == 0)
assert ph == Fr(29, 8)
du = 0.05 * t   # truncation error O((du/t)^2) times a small fourth-order term
second = lambda f: -(f(du) + f(-du) - 2 * f(0.0)) / (2 * du * du) * t
k_ex = second(e_fci)
k_ib = second(lambda u: cluster(0, u, True)['e'])
k_nib = second(lambda u: cluster(0, u, False)['e'])
assert abs(k_ex - float(ph) / L ** 3) < 1e-5
assert abs(k_ib - 665 / 31104) < 1e-5 and abs(k_nib - 9 / 512) < 1e-5
assert k_ib > k_nib > k_ex
print(f"particle-hole sum = {ph} /t")
print(f"coef of -U^2/t: exact {29/1728:.6f}, NIB {9/512:.6f}, IB {665/31104:.6f}")
slope = lam_min(stitched(0.01 * t)[1]) / 0.01
assert abs(slope / (-19 / 1728) - 1) < 1e-2    # relative correction O(theta)
print(f"lambda_min/(U/t): at U/t=0.01 {slope:.6f}, limit {-19/1728:.6f}")

# ---------- strong coupling ----------
sp = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
      np.diag([0.5, -0.5])]
site = lambda m, i: np.kron(np.kron(np.eye(2 ** i), m), np.eye(2 ** (L - 1 - i)))
E_heis = np.linalg.eigvalsh(sum(site(m, i) @ site(m, (i + 1) % L)
                                for m in sp for i in range(L)))[0]
assert abs(E_heis + (2 + np.sqrt(13)) / 2) < 1e-11
Ubig = 500 * t  # corrections O((t/U)^2)
b_ex, b_ib = e_fci(Ubig) * Ubig / t**2, cluster(0, Ubig, True)['e'] * Ubig / t**2
b_nib = cluster(0, Ubig, False)['e'] * Ubig / t**2
assert abs(b_ex + (5 + np.sqrt(13)) / 3) < 1e-3
assert abs(b_ib + 1056 / 361) < 1e-3 and abs(b_nib) < 1e-2
print(f"Heisenberg ring E0 = {E_heis:.6f} J")
print(f"coef of t^2/U: exact {-(5+np.sqrt(13))/3:.6f}, IB {-1056/361:.6f}, NIB 0")
print(f"eU/t^2 at U/t=500: FCI {b_ex:.5f}, IB {b_ib:.5f}, NIB {b_nib:.5f}")

# ---------- thresholds and scan ----------
u_det = brentq(lambda u: np.linalg.det(block(stitched(u * t)[1])).real, 4, 12)
assert abs(u_det - 144 / 19) < 1e-6
u_x = brentq(lambda u: cluster(0, u * t, False)['e'] - e_fci(u * t), 1, 4, xtol=1e-8)
print(f"block det changes sign at U/t = {u_det:.6f} (144/19), tan = {2**.5-1:.6f}")
print(f"NIB crosses FCI at U/t = {u_x:.4f}")
print("U/t  e_FCI  e_IB  e_NIB (Ha per site)  lambda_min(P)")
for u in (0.5, 1, 2, 4, 8, 16, 32):
    ex, a, b = e_fci(u*t), cluster(0, u*t, True)['e'], cluster(0, u*t, False)['e']
    assert abs(a - closed(u * t, A_IB)[0]) < 1e-10
    assert abs(b - closed(u * t, A_NIB)[0]) < 1e-10
    assert a < ex and (b < ex) == (u < u_x)
    print(f"{u:4.1f} {ex:.6f} {a:.6f} {b:.6f} {lam_min(stitched(u*t)[1]):.6f}")
print("ALL CHECKS PASSED")
```

It prints:

```
inputs: L = 6, N = 6, t = 0.1 Ha, U = 0.4 Ha, U/t = 4.0
D row 0 (per spin): [ 0.5       0.333333  0.       -0.166667  0.        0.333333]
bath coefficients: [ 0.        0.666667  0.       -0.333333  0.        0.666667]
V = 0.133333 Ha, U_b = 0.162963 Ha, eps_b = 0.118519 Ha
mu IB = 0.000000 Ha, mu NIB = 0.200000 Ha
IB: alpha = 0.703704, Ubar = 0.281481 Ha, R = 0.301528 Ha
IB: theta = 0.242811 rad, c = 0.970666, s = 0.240432, tan = 0.247698
IB: gamma_fb = 0.442192, d = 0.133310
IB per site: kinetic = -0.117918, Ud = 0.053324, e = -0.064594 Ha
NIB: Ubar = 0.200000 Ha, R = 0.284800 Ha, d = 0.162219
NIB per site: kinetic = -0.124844, Ud = 0.064888, e = -0.059956 Ha
FCI per site: kinetic = -0.105571, Ud = 0.044426, e = -0.061145 Ha
FCI d = 0.111066
totals: FCI = -0.366871, IB = -0.387563, NIB = -0.359737 Ha
IB - FCI = -0.020692 Ha, NIB - FCI = 0.007133 Ha
E_HF = -0.200000 Ha, <Psi_x|H|Psi_x> = -0.234861 Ha
1-RDM eigenvalues: 0.057808 (x3), 0.942192 (x3)
Tr P = 9.000000, contraction defect (0,1) = 0.038538
2x2 block: 0.019269, -0.029262, 0.009635
block det = -6.7061e-04, lowest block eigenvalue = -0.015204
lowest eigenvalue of full P = -0.023202
particle-hole sum = 29/8 /t
coef of -U^2/t: exact 0.016782, NIB 0.017578, IB 0.021380
lambda_min/(U/t): at U/t=0.01 -0.010983, limit -0.010995
Heisenberg ring E0 = -2.802776 J
coef of t^2/U: exact -2.868517, IB -2.925208, NIB 0
eU/t^2 at U/t=500: FCI -2.86847, IB -2.92528, NIB -0.00162
block det changes sign at U/t = 7.578947 (144/19), tan = 0.414214
NIB crosses FCI at U/t = 2.5225
U/t  e_FCI  e_IB  e_NIB (Ha per site)  lambda_min(P)
 0.5 -0.121253 -0.121367 -0.121272 -0.005172
 1.0 -0.110019 -0.110458 -0.110085 -0.009668
 2.0 -0.090158 -0.091678 -0.090264 -0.016596
 4.0 -0.061145 -0.064594 -0.059956 -0.023202
 8.0 -0.034136 -0.036890 -0.026667 -0.021170
16.0 -0.017673 -0.018573 -0.006780 -0.010948
32.0 -0.008930 -0.009193 -0.001110 -0.003749
ALL CHECKS PASSED
```
